# Why overdense cyclotron-resonance plasmas need microwave launch from the high-field side: verification in Python

```python
"""
Result under test: for propagation along a static field B, the wave rotating
with the electrons has eps_R = 1 - X/(1-Y+i*nu). It reaches Y=1 from the
high-field side without a cutoff; from low-field vacuum it meets X+Y=1 first.
X = electron density / critical density, Y = gyrofrequency / wave frequency,
nu = collision frequency / wave frequency, s = k0*z, z = distance from the
resonance toward high field, k0 = vacuum wavenumber. Time factor exp(-i w t).
Near resonance eta = k0*X*L, where L = B/(dB/dz).
"""
import math
import cmath
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import wofz, jnp_zeros

# ---------- inputs of the example (rough typical source values) ----------
freq = 2.45e9            # Hz
density = 5e17           # m^-3
temp_ev = 4.0            # eV
pressure_mtorr = 1.0
gas_temp = 400.0         # K
rate_const = 1e-13       # m^3/s, rough electron-argon momentum transfer
gradient = 0.25          # T/m, equal to 25 G/cm
z_low, z_high, edge = -0.20, 0.12, 0.04   # m
z_mid = 0.04             # m, where delivered power is measured
radius = 0.10            # m

omega = 2 * math.pi * freq
k0 = omega / sc.c
n_crit = sc.epsilon_0 * sc.m_e * omega**2 / sc.e**2
b_res = sc.m_e * omega / sc.e
L = b_res / gradient
kL = k0 * L
X0 = density / n_crit
T_joule = temp_ev * sc.e
beta = math.sqrt(2 * T_joule / sc.m_e) / sc.c
n_gas = pressure_mtorr * 1e-3 * sc.torr / (sc.k * gas_temp)
nu_gas = n_gas * rate_const
debye = math.sqrt(sc.epsilon_0 * T_joule / (density * sc.e**2))
coul_log = math.log(12 * math.pi * density * debye**3)
nu_ei = (4 * math.sqrt(2 * math.pi) / 3 * density * coul_log
         * (sc.e**2 / (4 * math.pi * sc.epsilon_0))**2
         / (math.sqrt(sc.m_e) * T_joule**1.5))
nu0 = (nu_gas + nu_ei) / omega


# ---------- response from the electron momentum equation ----------
def tensor(X, Y, nu=0.0):
    """Transverse dielectric tensor; the matrix acts on electron velocity."""
    a = -1j + nu
    motion = np.array([[a, Y], [-Y, a]])
    return np.eye(2) + 1j * X * np.linalg.inv(motion)


right = np.array([1, 1j]) / math.sqrt(2)
left = np.array([1, -1j]) / math.sqrt(2)
# Free electron velocity obeys dv/dt = gyration @ v, with B along +z.
gyration = np.array([[0, -1], [1, 0]])
assert np.allclose(gyration @ right, -1j * right)
for X, Y in [(0.2, 0.5), (6.0, 0.7), (6.0, 1.2), (100.0, 2.0)]:
    eps = tensor(X, Y)
    assert np.allclose(eps @ right, (1 - X / (1 - Y)) * right)
    assert np.allclose(eps @ left, (1 - X / (1 + Y)) * left)
for Y in (0.2, 0.6, 0.95):
    root = brentq(lambda X: np.vdot(right, tensor(X, Y) @ right).real, 0, 2)
    assert abs(root - (1 - Y)) < 1e-10
root_left = brentq(lambda X: np.vdot(left, tensor(X, 1.2) @ left).real, 0, 5)
assert abs(root_left - 2.2) < 1e-10

# Varied density and field paths, ending just before resonance.
rng = np.random.default_rng(4)
t = np.linspace(0, 1, 121)
for trial in range(40):
    amp = 10**rng.uniform(-2, 2)
    Xpath = amp * t**rng.uniform(0.5, 3) * (1 + 0.5 * np.sin(9 * t)**2)
    offset = rng.uniform(0.1, 0.8) * (1 - t)**rng.uniform(0.5, 2) + 1e-6
    low = [np.vdot(right, tensor(x, 1 - d) @ right).real
           for x, d in zip(Xpath, offset)]
    high = [np.vdot(right, tensor(x, 1 + d) @ right).real
            for x, d in zip(Xpath, offset)]
    assert low[0] > 0 and min(low) < 0
    assert min(high) > 1 - 1e-9


# ---------- direct scalar wave scattering ----------
def scatter(eps, s0, s1, from_high, vacuum):
    """Reflected and transmitted power; integrate from exit to launcher."""
    start, end = (s0, s1) if from_high else (s1, s0)
    direction = -1 if from_high else 1

    def local_wave(s):
        if vacuum:
            return 1.0 + 0j, 0j
        h = 1e-3
        value = eps(s)
        slope = (eps(s + h) - eps(s - h)) / (2 * h)
        return cmath.sqrt(value), slope / (4 * value)

    k_out, g_out = local_wave(start)
    y = np.array([1, direction * 1j * k_out - g_out], complex)
    for a, b in ((start, 0.0), (0.0, end)):
        sol = solve_ivp(lambda s, v: np.array([v[1], -eps(s) * v[0]]),
                        (a, b), y, method="DOP853", rtol=1e-9,
                        atol=1e-12, max_step=0.5)
        assert sol.success
        y = sol.y[:, -1]
    k_in, g_in = local_wave(end)
    difference = (y[1] + g_in * y[0]) / (1j * k_in)
    plus, minus = (y[0] + difference) / 2, (y[0] - difference) / 2
    inc, ref = (minus, plus) if from_high else (plus, minus)
    return (abs(ref / inc)**2,
            k_out.real / (k_in.real * abs(inc)**2))


eta_best = math.log(2) / math.pi
budden_rows = []
for eta in (0.05, eta_best, 0.7):
    def eps_linear(s, eta=eta):
        return 1 + eta / (s - 2e-4j)
    rh, th = scatter(eps_linear, -150.0, 150.0, True, False)
    rl, tl = scatter(eps_linear, -150.0, 150.0, False, False)
    q = math.exp(-math.pi * eta)
    assert abs(th - q) < 3e-3 and abs(tl - q) < 3e-3
    assert rh < 3e-3 and abs(rl - (1 - q)**2) < 3e-3
    assert abs((1 - rl - tl) - q * (1 - q)) < 4e-3
    budden_rows.append((eta, 1 - rh - th, 1 - rl - tl, rl))

# ---------- the same overdense plasma, launched from either end ----------
s_low, s_high, width = k0 * z_low, k0 * z_high, k0 * edge
s_mid = k0 * z_mid


def X_profile(s, sharp_high=False):
    def rise(d):
        return math.sin(0.5 * math.pi * min(max(d / width, 0.0), 1.0))**2
    return X0 * rise(s - s_low) * (1.0 if sharp_high else rise(s_high - s))


def Y_profile(s):
    return 1 + s / kL


def eps_source(s, nu=nu0, sharp=False):
    return 1 - X_profile(s, sharp) / (1 - Y_profile(s) + 1j * nu)


R_high, T_high = scatter(eps_source, s_low, s_high, True, True)
R_low, T_low = scatter(eps_source, s_low, s_high, False, True)
A_high, A_low = 1 - R_high - T_high, 1 - R_low - T_low
R_nu, T_nu = scatter(lambda s: eps_source(s, 5 * nu0),
                     s_low, s_high, True, True)
A_nu = 1 - R_nu - T_nu
R_sharp, T_sharp = scatter(lambda s: eps_source(s, nu0, True),
                           s_low, s_high, True, True)
N_edge = math.sqrt(1 + X0 / (Y_profile(s_high) - 1))
R_fresnel = ((N_edge - 1) / (N_edge + 1))**2
assert A_high > 0.6 and A_low < 0.02
assert abs(A_nu - A_high) < 0.02
assert abs(R_sharp - R_fresnel) < 0.03

s_cut = brentq(lambda s: X_profile(s) + Y_profile(s) - 1, s_low, -1e-6)


def barrier_integrand(u):
    """Substitution s=-u*u removes the endpoint singularity at resonance."""
    s = -u * u
    return 2 * math.sqrt(max(X_profile(s) * kL - u * u, 0.0))


barrier = quad(barrier_integrand, 0, math.sqrt(-s_cut), limit=200)[0]
log_T_wkb = -2 * barrier / math.log(10)
log_T_wave = math.log10(T_low)
assert abs(log_T_wave / log_T_wkb - 1) < 0.06


def scalar_route():
    """High-side launch: flux at s_mid and collisional heating before it."""
    def rhs(s, v):
        return np.array([v[1], -eps_source(s) * v[0]])

    y = np.array([1, -1j], complex)
    for a, b in ((s_low, 0.0), (0.0, s_mid)):
        sol = solve_ivp(rhs, (a, b), y, method="DOP853",
                        rtol=1e-9, atol=1e-12, max_step=0.5)
        assert sol.success
        y = sol.y[:, -1]
    flux = -(np.conj(y[0]) * y[1]).imag
    grid = np.linspace(s_mid, s_high, 4001)
    sol = solve_ivp(rhs, (s_mid, s_high), y, method="DOP853", t_eval=grid,
                    rtol=1e-9, atol=1e-12, max_step=0.05)
    assert sol.success
    field, slope = sol.y
    incident = abs((field[-1] - slope[-1] / 1j) / 2)**2
    heat = np.array([eps_source(s).imag for s in grid]) * np.abs(field)**2
    heating = np.sum((heat[1:] + heat[:-1]) / 2) * (grid[1] - grid[0])
    return float(flux / incident), float(heating / incident)


D_scalar, route_loss = scalar_route()


# ---------- tensor wave solution with transverse wavenumber ----------
def tensor_launch(n_perp):
    """High-field launch: R reflection, L reflection, R power at s_mid."""
    q = math.sqrt(1 - n_perp**2)
    V = np.array([1 / q, q])

    def coefficients(s):
        X, Y = X_profile(s), Y_profile(s)
        a = -1j + nu0
        f = 1j * X / (a * a + Y * Y)
        C = np.array([[1 + f * a, -f * Y],
                      [f * Y, 1 + f * a - n_perp**2]])
        parallel = 1 - X / (1 + 1j * nu0)
        P = np.array([[1j * (1 - n_perp**2 / parallel) * V[0], 0],
                      [0, 1j * V[1]]])
        Q = 1j * C / V[:, None]
        return P + Q, P - Q

    def reflection_rhs(s, y):
        G = y.reshape(2, 2)
        total, diff = coefficients(s)
        return (0.5 * (-diff + total @ G + G @ total
                       - G @ diff @ G)).ravel()

    y = np.zeros(4, complex)
    for a, b in ((s_low, 0.0), (0.0, s_mid)):
        sol = solve_ivp(reflection_rhs, (a, b), y, method="DOP853",
                        rtol=1e-6, atol=1e-8, max_step=0.2)
        assert sol.success
        y = sol.y[:, -1]
    upper = solve_ivp(reflection_rhs, (s_mid, s_high), y, method="DOP853",
                      rtol=1e-7, atol=1e-9, max_step=0.02, dense_output=True)
    assert upper.success
    G_end = upper.y[:, -1].reshape(2, 2)

    def power(v):
        return float(np.sum(V * np.abs(v)**2))

    a_right, a_left = right / np.sqrt(V), left / np.sqrt(V)

    def incident_rhs(s, a):
        total, diff = coefficients(s)
        G = upper.sol(s).reshape(2, 2)
        return 0.5 * (-total @ a + diff @ (G @ a))

    inward = solve_ivp(incident_rhs, (s_high, s_mid), a_right,
                       method="DOP853", rtol=1e-7, atol=1e-9, max_step=0.02)
    assert inward.success
    a_mid = inward.y[:, -1]
    G_mid = upper.sol(s_mid).reshape(2, 2)
    delivered = power(a_mid) - power(G_mid @ a_mid)
    return power(G_end @ a_right), power(G_end @ a_left), delivered


R_tensor, R_left, D_axial = tensor_launch(0.0)
assert abs(R_tensor - R_high) < 2e-3
assert abs(D_axial - D_scalar) < 3e-3
assert abs(D_axial + route_loss - A_high) < 3e-3
assert R_left > 0.95
n_perp = jnp_zeros(1, 1)[0] / (k0 * radius)
R_oblique, _, D_oblique = tensor_launch(n_perp)
oblique_loss = 1 - R_oblique - D_oblique
assert oblique_loss > -2e-3 and D_oblique > 0.1


# ---------- warm-electron absorption before the cold resonance ----------
def warm_function(N, Y):
    zeta = (1 - Y) / (N * beta)
    Z = 1j * math.sqrt(math.pi) * wofz(zeta)
    return N * N - 1 - X0 * Z / (N * beta)


Y_warm = np.linspace(1.22, 1.0, 2201)
N_warm = []
N = complex(math.sqrt(1 + X0 / 0.22))
for Y in Y_warm:
    for iteration in range(30):
        h = 1e-5
        slope = (warm_function(N + h, Y) - warm_function(N - h, Y)) / (2 * h)
        change = warm_function(N, Y) / slope
        N -= change
        if abs(change) < 1e-9:
            break
    assert abs(warm_function(N, Y)) < 1e-5
    N_warm.append(N)
N_warm = np.array(N_warm)
N_cold_start = math.sqrt(1 + X0 / 0.22)
assert abs(N_warm[0] / N_cold_start - 1) < 0.02
N_cube = ((math.sqrt(math.pi) * X0 / beta)**(1 / 3)
          * cmath.exp(1j * math.pi / 6))
assert abs(N_warm[-1] / N_cube - 1) < 0.02
# Direct average over the Maxwellian velocity distribution.
j = int(np.argmin(abs(Y_warm - 1.03)))
u = np.linspace(-8, 8, 40001)
integrand = (np.exp(-u * u) / math.sqrt(math.pi)
             / (1 - Y_warm[j] - N_warm[j] * beta * u))
average = np.sum((integrand[1:] + integrand[:-1]) / 2) * (u[1] - u[0])
assert abs(N_warm[j]**2 - (1 - X0 * average)) < 1e-4
dY = Y_warm[0] - Y_warm[1]
depth = np.concatenate(([0], np.cumsum(
    kL * dY * (N_warm.imag[1:] + N_warm.imag[:-1]))))
assert depth[-1] > 3
Y_depth1 = float(np.interp(1.0, depth, Y_warm))

# ---------- printed results ----------
X_best = eta_best / kL
print(f"Wave frequency: {freq/1e9:.2f} GHz")
print(f"Vacuum wavelength: {100*2*math.pi/k0:.2f} cm")
print(f"Resonance field: {b_res*1e4:.1f} G")
print(f"Critical density: {n_crit/1e6:.3e} cm^-3")
print(f"Peak density: {density/1e6:.2e} cm^-3")
print(f"Peak density / critical density X: {X0:.3f}")
print(f"Field gradient: {gradient*100:.1f} G/cm")
print(f"Field scale length L: {L*100:.2f} cm")
print(f"Plasma ends from resonance: {z_low*100:.0f}, {z_high*100:.0f} cm")
print(f"Density edge width: {edge*100:.1f} cm")
print(f"Y at low end, high end: {Y_profile(s_low):.3f}, "
      f"{Y_profile(s_high):.3f}")
print(f"Argon pressure: {pressure_mtorr:.1f} mTorr")
print(f"Gas temperature: {gas_temp:.0f} K")
print(f"Electron temperature: {temp_ev:.1f} eV")
print(f"Electron-argon rate constant: {rate_const*1e6:.1e} cm^3/s")
print(f"Electron-argon collision rate: {nu_gas:.2e} s^-1")
print(f"Electron-ion collision rate: {nu_ei:.2e} s^-1")
print(f"Total collision rate / angular frequency: {nu0:.2e}")
print("Linear-field test: eta, high absorbed, low absorbed, low reflected")
for row in budden_rows:
    print("  " + ", ".join(f"{value:.4f}" for value in row))
print(f"Density for greatest cold low-side absorption: "
      f"{X_best*n_crit/1e6:.2e} cm^-3")
print(f"Doppler width / cutoff gap at that density: {beta/X_best:.3f}")
print(f"Low-side cutoff position: {s_cut/k0*100:.2f} cm")
print(f"Low-side cutoff density: {X_profile(s_cut)*n_crit/1e6:.2e} cm^-3")
print(f"Low-side Y at cutoff: {Y_profile(s_cut):.3f}")
print(f"log10 barrier transmission, wave solution: {log_T_wave:.2f}")
print(f"log10 barrier transmission, integral estimate: {log_T_wkb:.2f}")
print(f"R wave from high side, reflected: {100*R_high:.2f} %")
print(f"R wave from high side, absorbed in all: {100*A_high:.2f} %")
print(f"Same with five times collisions, absorbed: {100*A_nu:.2f} %")
print(f"Axial power {z_mid*100:.0f} cm before resonance: "
      f"{100*D_axial:.2f} %")
print(f"Axial collisional loss before that point: {100*route_loss:.2f} %")
print(f"R wave from low side, reflected: {100*R_low:.3f} %")
print(f"R wave from low side, absorbed by collisions: {100*A_low:.3f} %")
print(f"Index just inside a sharp high-side edge: {N_edge:.3f}")
print(f"Sharp-edge reflection, wave solution: {100*R_sharp:.2f} %")
print(f"Sharp-edge reflection, index formula: {100*R_fresnel:.2f} %")
print(f"L wave from high side, reflected: {100*R_left:.2f} %")
print(f"Thermal speed / light speed: {beta:.5f}")
print(f"Warm index at Y=1: {N_warm[-1].real:.2f} + "
      f"{N_warm[-1].imag:.2f} i")
print(f"Cube-root estimate at Y=1: {N_cube.real:.2f} + {N_cube.imag:.2f} i")
print(f"Warm optical depth before Y=1: {depth[-1]:.2f}")
print(f"Optical depth one reached at Y: {Y_depth1:.4f}")
print(f"Distance before resonance at depth one: "
      f"{(Y_depth1-1)*L*100:.2f} cm")
print(f"Chamber radius: {radius*100:.1f} cm")
print(f"Transverse / vacuum wavenumber: {n_perp:.3f}")
print(f"Oblique high-side wave, reflected: {100*R_oblique:.2f} %")
print(f"Oblique power {z_mid*100:.0f} cm before resonance: "
      f"{100*D_oblique:.2f} %")
print(f"Oblique loss before that point: {100*oblique_loss:.2f} %")
print("success")
```

Running it gives:

```
Wave frequency: 2.45 GHz
Vacuum wavelength: 12.24 cm
Resonance field: 875.2 G
Critical density: 7.446e+10 cm^-3
Peak density: 5.00e+11 cm^-3
Peak density / critical density X: 6.715
Field gradient: 25.0 G/cm
Field scale length L: 35.01 cm
Plasma ends from resonance: -20, 12 cm
Density edge width: 4.0 cm
Y at low end, high end: 0.429, 1.343
Argon pressure: 1.0 mTorr
Gas temperature: 400 K
Electron temperature: 4.0 eV
Electron-argon rate constant: 1.0e-07 cm^3/s
Electron-argon collision rate: 2.41e+06 s^-1
Electron-ion collision rate: 2.19e+06 s^-1
Total collision rate / angular frequency: 2.99e-04
Linear-field test: eta, high absorbed, low absorbed, low reflected
  0.0500, 0.1454, 0.1243, 0.0211
  0.2206, 0.5000, 0.2502, 0.2498
  0.7000, 0.8891, 0.0992, 0.7899
Density for greatest cold low-side absorption: 9.14e+08 cm^-3
Doppler width / cutoff gap at that density: 0.322
Low-side cutoff position: -19.26 cm
Low-side cutoff density: 4.10e+10 cm^-3
Low-side Y at cutoff: 0.450
log10 barrier transmission, wave solution: -57.63
log10 barrier transmission, integral estimate: -57.75
R wave from high side, reflected: 10.18 %
R wave from high side, absorbed in all: 89.82 %
Same with five times collisions, absorbed: 89.80 %
Axial power 4 cm before resonance: 87.10 %
Axial collisional loss before that point: 2.72 %
R wave from low side, reflected: 99.943 %
R wave from low side, absorbed by collisions: 0.057 %
Index just inside a sharp high-side edge: 4.538
Sharp-edge reflection, wave solution: 40.81 %
Sharp-edge reflection, index formula: 40.81 %
L wave from high side, reflected: 99.97 %
Thermal speed / light speed: 0.00396
Warm index at Y=1: 12.52 + 7.21 i
Cube-root estimate at Y=1: 12.50 + 7.22 i
Warm optical depth before Y=1: 10.38
Optical depth one reached at Y: 1.0567
Distance before resonance at depth one: 1.98 cm
Chamber radius: 10.0 cm
Transverse / vacuum wavenumber: 0.359
Oblique high-side wave, reflected: 6.46 %
Oblique power 4 cm before resonance: 81.08 %
Oblique loss before that point: 12.45 %
success
```
